# Phonon-assisted tunnelling from a deep level in an electric field

An electron is bound at a deep level in an insulator. Its thermal depth is $E_T$: the energy between the relaxed occupied centre and the relaxed empty centre with the electron at rest at the band edge. The band is parabolic with mass $m$. A uniform field exerts a force $eF$ along $+z$, with $e>0$, so the free electron has

$$H_F=\frac{\mathbf p^2}{2m}-eFz .$$

The defect sits at $z=0$, and electron energies $\varepsilon$ are counted from the band edge there. The centre is neutral after emission, so no Coulomb force pulls the electron back. The task is to find how the emission rate $R(F)$ depends on the field.

## (a) Write the rate as an integral over the final electron energy.

The occupied and empty centres are described by one vibrational mode of frequency $\omega$ whose equilibrium position shifts on emission. The coupling to the band acts at the defect site, with a strength $V$ independent of the lattice coordinate (Condon approximation) and of energy.

**Solution.** Let the lattice go from $n$ to $n'$ quanta and the electron to the eigenstate $\psi_k$ of $H_F$ with energy $\varepsilon_k$. Energy conservation reads

$$n\hbar\omega-E_T=n'\hbar\omega+\varepsilon_k ,$$

so the lattice gives up $E_T+\varepsilon_k$. The matrix element is $V\psi_k^*(0)\langle n'|n\rangle$. With thermal weights $P_n$, the golden rule gives

$$R(F)=\frac{2\pi}{\hbar}|V|^2\int d\varepsilon\;G(E_T+\varepsilon)\,\rho_F(\varepsilon),$$

$$G(E)=\sum_{nn'}P_n|\langle n'|n\rangle|^2\,\delta\big(E-(n-n')\hbar\omega\big),\qquad \rho_F(\varepsilon)=\langle 0|\delta(\varepsilon-H_F)|0\rangle .$$

Here $|0\rangle$ is the position state at the defect. The field enters through $\rho_F$ alone. It makes $\rho_F$ nonzero below the band edge, where less lattice energy is needed.

## (b) Find the line shape $G$ and its logarithmic slope.

**Solution.** Let $b$ be the lowering operator of the occupied centre. Apart from equal zero-point energies, $H_i=\hbar\omega b^\dagger b$ and $H_f=\hbar\omega(b^\dagger+\sqrt S)(b+\sqrt S)$, where $S$ is the Huang–Rhys factor. With $D=e^{\sqrt S(b^\dagger-b)}$ one has $D^\dagger bD=b+\sqrt S$, hence $H_f=D^\dagger H_iD$. Writing the delta function as a time integral,

$$G(E)=\int\frac{dt}{2\pi\hbar}e^{-iEt/\hbar}C(t),\qquad C(t)=\langle e^{iH_it/\hbar}e^{-iH_ft/\hbar}\rangle=\langle e^{A}e^{B}\rangle,$$

$$A=-\sqrt S\,(b^\dagger e^{i\omega t}-be^{-i\omega t}),\qquad B=\sqrt S\,(b^\dagger-b).$$

The commutator $[A,B]$ is a number, so $e^Ae^B=e^{A+B}e^{[A,B]/2}$. The operator $A+B$ is $i$ times a quadrature of the oscillator, which has a Gaussian distribution in a thermal state, so $\langle e^{A+B}\rangle=e^{\langle(A+B)^2\rangle/2}$. Together,

$$C=\exp\!\big[\tfrac12\langle A^2\rangle+\tfrac12\langle B^2\rangle+\langle AB\rangle\big].$$

With $\bar n=\langle b^\dagger b\rangle$, $\langle A^2\rangle=\langle B^2\rangle=-S(2\bar n+1)$ and $\langle AB\rangle=S\bar n e^{i\omega t}+S(\bar n+1)e^{-i\omega t}$. Define $x=\hbar\omega/2kT$ and $z_B=S/\sinh x$. Since $\bar n=e^{-x}/(2\sinh x)$ and $\bar n+1=e^{x}/(2\sinh x)$,

$$C=e^{-S\coth x}\exp\!\Big[\frac{z_B}{2}\Big(u+\frac1u\Big)\Big],\qquad u=e^{-x+i\omega t}.$$

The second exponential is the generating function $\sum_pI_p(z_B)u^p$. The term $e^{ip\omega t}$ belongs to $p$ absorbed quanta, with probability

$$W_p=e^{-S\coth x-px}I_p(z_B).$$

For one sharp mode $G$ is a comb. Phonon dispersion and a spread of levels smooth it, and from here $G(E)=W_{E/\hbar\omega}/\hbar\omega$ with continuous $p$; part (f) sizes this step.

For the slope, take $I_p(z_B)$ as the coefficient of $u^p$, a contour integral of $\exp(z_B\cosh v-pv)$ with $u=e^v$. The exponent is stationary at $\sinh v=p/z_B$, with second derivative $z_B\cosh v=\sqrt{p^2+z_B^2}$. The Gaussian integral gives

$$I_p\approx\frac{\exp\big(\sqrt{p^2+z_B^2}-pv\big)}{\sqrt{2\pi}\,(p^2+z_B^2)^{1/4}} .$$

By stationarity the exponent has $p$-derivative $-v$. Neglecting the slower prefactor,

$$\beta\equiv-\frac{d\ln G}{dE}\bigg|_{E_T}\approx\frac{x+\operatorname{arsinh}(p/z_B)}{\hbar\omega},\qquad p=\frac{E_T}{\hbar\omega}.$$

Define a time $\tau$ by $\beta=2\tau/\hbar$. Three cases show what fixes it.

- If $E_T=S\hbar\omega$, then $p/z_B=\sinh x$, so $\beta=1/kT$ and $\tau=\hbar/2kT$. A larger $E_T/S\hbar\omega$ makes $\tau$ longer, a smaller one shorter.
- At low temperature $\sinh x\approx e^x/2$, and $\tau\approx\hbar/2kT+(1/2\omega)\ln(p/S)$.
- At high temperature, with $x\ll1$ and $px/S\ll1$, $\tau\approx(\hbar/4kT)(1+E_T/S\hbar\omega)$.

## (c) Hold $\tau$ fixed and find $R(F)/R(0)$.

**Solution.** A fixed $\tau$ means $G(E_T+\varepsilon)=G(E_T)e^{-\beta\varepsilon}$ over the energies that matter. Then

$$\int d\varepsilon\,e^{-\beta\varepsilon}\rho_F(\varepsilon)=\langle0|e^{-\beta H_F}|0\rangle .$$

The motion across the field contributes a factor independent of $F$. For the motion along it, $K(z,\beta)=\langle z|e^{-\beta H_z}|0\rangle$ obeys

$$\frac{\partial K}{\partial\beta}=d\,\frac{\partial^2K}{\partial z^2}+fzK,\qquad d=\frac{\hbar^2}{2m},\quad f=eF,$$

and starts as $\delta(z)$ at $\beta=0$. Try

$$K=\frac{1}{\sqrt{4\pi d\beta}}\exp\!\Big[-\frac{z^2}{4d\beta}+\frac{f\beta z}{2}+c(\beta)\Big].$$

After division by $K$, the left side is

$$-\frac1{2\beta}+\frac{z^2}{4d\beta^2}+\frac{fz}2+c'(\beta),$$

and the right side is

$$-\frac1{2\beta}+d\Big(-\frac{z}{2d\beta}+\frac{f\beta}{2}\Big)^2+fz=-\frac1{2\beta}+\frac{z^2}{4d\beta^2}+\frac{fz}{2}+\frac{df^2\beta^2}{4}.$$

They agree if $c'=df^2\beta^2/4$. With $c(0)=0$, $c=df^2\beta^3/12=\hbar^2e^2F^2\beta^3/24m$. At $z=0$ the square-root factor cancels against zero field. Inserting $\beta^3=8\tau^3/\hbar^3$,

$$\boxed{\frac{R(F)}{R(0)}=\exp\!\Big(\frac{F^2}{F_c^2}\Big),\qquad F_c^2=\frac{3m\hbar}{e^2\tau^3}}$$

No expansion in $F$ was made, so for an exponential line shape the law holds at every field, with prefactor one. Because the transverse motion cancels, $m$ is the mass along the field when that is a principal axis of the band.

## (d) Interpret $\tau$ as a tunnelling time.

**Solution.** Consider emission at energy $\eta$ below the band edge. The lattice factor gains $e^{2\tau\eta/\hbar}$, but the electron must cross a triangular barrier of length $\eta/eF$. The semiclassical barrier exponent is

$$\frac2\hbar\int_0^{\eta/eF}\!\!\sqrt{2m(\eta-eFz)}\,dz=\frac{4\sqrt{2m}\,\eta^{3/2}}{3\hbar eF}.$$

The net exponent $\Phi=2\tau\eta/\hbar-4\sqrt{2m}\,\eta^{3/2}/(3\hbar eF)$ is largest where

$$\frac{2\tau}{\hbar}=\frac{2\sqrt{2m\eta}}{\hbar eF}\quad\Rightarrow\quad \eta_m=\frac{e^2F^2\tau^2}{2m}.$$

The barrier traversal time, with the modulus of the imaginary velocity, is

$$\int_0^{\eta_m/eF}\frac{m\,dz}{\sqrt{2m(\eta_m-eFz)}}=\frac{\sqrt{2m\eta_m}}{eF}=\tau .$$

The electron thus selects the energy at which its traversal time equals the time set by the lattice. There the barrier exponent is two thirds of the lattice gain, so $\Phi_m=2\tau\eta_m/3\hbar=F^2/F_c^2$, as in (c).

At weak field the picture of one tunnelling energy is too narrow. From (c), $\ln\langle0|e^{-\beta H_F}|0\rangle=\text{const}-\tfrac32\ln\beta+a\beta^3$ with $a=\hbar^2e^2F^2/24m$. Minus its $\beta$-derivative is the mean final energy,

$$\langle\varepsilon\rangle_F=\frac{3}{2\beta}-3a\beta^2=\frac{3}{2\beta}-\eta_m .$$

It falls below the band edge only when $\eta_m>3/2\beta$. Since $F^2/F_c^2=\beta\eta_m/3$, this means $F>F_c/\sqrt2$.

## (e) When may $\tau$ be held fixed?

**Solution.** The slope drifts with energy. Differentiating the result of (b),

$$\gamma=-\frac{d^2\ln G}{dE^2}\approx\frac{1}{(\hbar\omega)^2\sqrt{p^2+z_B^2}}>0 ,$$

so $G(E_T+\varepsilon)\approx G(E_T)e^{-\beta\varepsilon-\gamma\varepsilon^2/2}$. To first order in $\gamma$, the logarithm of the enhancement changes by $-\tfrac\gamma2(\langle\varepsilon^2\rangle_F-\langle\varepsilon^2\rangle_0)$. The variance is the second $\beta$-derivative of the logarithm above, $3/2\beta^2+6a\beta$. Adding the squared mean and subtracting the zero-field value,

$$\langle\varepsilon^2\rangle_F-\langle\varepsilon^2\rangle_0=6a\beta+\eta_m^2-\frac{3\eta_m}{\beta}=\eta_m^2-\frac{\eta_m}{\beta},$$

because $6a\beta=2\eta_m/\beta$. Therefore

$$\ln\frac{R(F)}{R(0)}\approx\frac{F^2}{F_c^2}-\frac\gamma2\Big(\eta_m^2-\frac{\eta_m}\beta\Big).$$

The correction is positive for $\eta_m<1/\beta$ and negative beyond. At larger fields, where it grows as $F^4$, the law overestimates the rate: deeper tunnelling needs fewer phonons, for which the slope, and so $\tau$, is smaller. The law needs $\gamma\eta_m^2/2\ll1$.

## (f) Apply the result to an electron trap in HfO2.

Take rough typical values: $E_T=1.0$ eV, $\hbar\omega=0.05$ eV, $S=12$, $m=0.2\,m_e$, $T=300$ K.

**Solution.** Here $p=20$, $z_B=10.667$ and $x=0.05/(2\times0.02585)=0.967$. Thus

$$\beta=\frac{0.967+\operatorname{arsinh}(1.875)}{0.05\ \text{eV}}=47.07\ \text{eV}^{-1}.$$

This gives $\tau=15.49$ fs and $F_c=0.246$ MV/cm. At 0.3 MV/cm,

$$\Big(\frac{0.3}{0.2458}\Big)^2=1.490,\qquad \frac{R(F)}{R(0)}=4.4 .$$

Diagonalizing $H_z$ on a grid 40 nm long with 0.05 nm spacing gives 1.4896 for this logarithm at the same $\beta$. The optimum energy is $\eta_m=0.095$ eV, and the exit lies $0.095/0.03=3.2$ nm away. At 400 K, with the other parameters held fixed, $\tau$ drops to 11.94 fs and the enhancement at this field to 2.0.

The integral of (a) with the unexpanded smooth line shape needs $\rho_F$. The eigenfunctions of $H_z$ are proportional to $\mathrm{Ai}(-\varepsilon'/\theta-z/l)$, with $\theta^3=\hbar^2e^2F^2/2m$ and $l=\theta/eF=\sqrt{d/\theta}$. The overlap integral over $z$ of two such functions is $\theta l\,\delta(\varepsilon'-\varepsilon'')$, so normalization per unit energy divides the square by $\theta l=\sqrt{d\theta}$. At the defect the square is therefore $\mathrm{Ai}^2(-\varepsilon'/\theta)/\sqrt{d\theta}$. The transverse density of states is constant, so integrating this square over $\varepsilon'<\varepsilon$ gives

$$\rho_F(\varepsilon)\propto\sqrt\theta\,[\mathrm{Ai}'^2(y)-y\,\mathrm{Ai}^2(y)],\qquad y=-\varepsilon/\theta ,$$

since the bracket has derivative $-\mathrm{Ai}^2(y)$. The results for $\ln[R(F)/R(0)]$ are:

| $F$ (MV/cm) | law | full integral |
|---|---|---|
| 0.1 | 0.166 | 0.171 |
| 0.3 | 1.490 | 1.466 |
| 0.5 | 4.138 | 3.729 |
| 1.0 | 16.55 | 10.68 |

The close agreement at 0.3 MV/cm is partly a cancellation. The neglected Bessel prefactor adds $p/[2(p^2+z_B^2)\hbar\omega]=0.39$ eV$^{-1}$ to the slope, matching the 47.46 eV$^{-1}$ found from the full line shape. That slope gives $F_c=0.2428$ MV/cm and a logarithm of 1.527. The correction of (e), evaluated with this slope ($\eta_m=0.0965$ eV), is $-0.064$ and brings it to 1.463, against 1.466 from the full integral.

The law is a factor of two too large at 0.57 MV/cm. At 1 MV/cm its optimum energy, 1.06 eV, exceeds the trap depth, so the fixed-$\tau$ picture has lost its meaning.

**Discrete phonons.** With one sharp frequency, the rate at zero field is 0.48 to 1.47 times the smooth one at ten depths spaced evenly inside one quantum. The ratio is somewhat lower still when the depth is a whole number of quanta, because the line at the band edge then meets a vanishing density of states. At 0.3 MV/cm the ratio is 1.0000. The reason follows from (c): the comb adds harmonics in which $\beta$ becomes $\beta+iq$, with $q=2\pi/\hbar\omega$ for the first. The real part of $a(\beta+iq)^3$ is lower than $a\beta^3$ by $3a\beta q^2=\eta_mq^2/\beta\approx32$, so the field suppresses the ripple. The measured reference $R(0)$ could still carry it if the lines were sharp.

**The real material.** Trap depths, phonon coupling and mass in HfO2 depend on the defect and the film, and the values above are only representative. Changing the mass alone to 0.1 or 0.3 $m_e$ changes the law's logarithm at 0.3 MV/cm to 2.98 or 0.99, an enhancement of about 20 or 2.7. The first is somewhat too high, because $\eta_m$ doubles to 0.19 eV and the correction of (e) grows. Two-band dispersion with a rough gap of 5.8 eV adds only 0.015 to the logarithm.

For a trap far from any electrode, neutrality has the largest consequence of the assumptions sized here. Oxygen vacancies can be left positively charged. The potential $-e^2/(4\pi\epsilon_0\kappa r)-eFr$ along the force then has its maximum at $r^2=e/(4\pi\epsilon_0\kappa F)$, lowered by $\sqrt{e^3F/(\pi\epsilon_0\kappa)}$. For a relative permittivity $\kappa=4$, a rough high-frequency value, and 0.3 MV/cm this is 0.21 eV, or $8.0\,kT$. A classical over-barrier estimate would multiply the rate of escape along the force by about $e^8\approx3000$. Averaging over escape directions reduces this to a few hundred, still far more than the 4.4 found here, so the present law must not be used for such a centre.

The 3.2 nm exit distance belongs to the optimum energy; electrons emerging at lower energies exit farther away. A stricter limit comes from an electrode with empty states near the trap level, 1 eV below the band edge, as is usual for silicon and metal gates on HfO2. Tunnelling into it at $\eta\approx E_T$ gains the lattice factor $\ln[G(0)/G(E_T)]=px+\ln[I_0(z_B)/I_p(z_B)]\approx35$ and costs a barrier exponent of $2\sqrt{E_T/d}=4.6$ per nm, with $d=0.19$ eV nm$^2$. The two balance near 8 nm. At 5 nm the net exponent is about 12, against 1.5 for emission into the band. Every trap in a 10 nm film lies within 5 nm of one electrode, so for these parameters the law does not describe such a film, and still less a 2 nm gate layer. It needs traps farther than about 8 nm from both electrodes, a distance that shrinks roughly as $m^{-1/2}$ for a heavier mass. The field of 0.3 MV/cm is about 0.08 of a rough breakdown field of 4 MV/cm. For these parameters the full integral must replace the quadratic law above about 0.5 MV/cm, even for a neutral centre. Scattering by the empty centre, retrapping and a coupling that varies with the lattice coordinate remain outside this estimate. So does a frequency change on emission.

## Numbers as computed

```
Trap depth: 1.00 eV; phonon energy: 0.050 eV
Huang-Rhys factor: 12; mass: 0.20 m_e
Relaxation energy S*quantum: 0.60 eV
Phonons needed at the band edge: 20.0
Bessel argument z at 300 K: 10.667
T = 300 K: kT = 0.02585 eV, hbar/2kT = 12.73 fs
  slope 2tau/hbar = 47.07 1/eV, tau = 15.49 fs, Fc = 0.2458 MV/cm
  law at 0.3 MV/cm: enhancement 4.436
T = 400 K: kT = 0.03447 eV, hbar/2kT = 9.55 fs
  slope 2tau/hbar = 36.29 1/eV, tau = 11.94 fs, Fc = 0.3631 MV/cm
  law at 0.3 MV/cm: enhancement 1.979
Slope from full line shape, 300 K: 47.46 1/eV
Fc from that slope: 0.2428 MV/cm
Fields at 300 K: ln(enhancement) by law and by full integral
  0.1 MV/cm: law 0.166, full 0.171, optimum energy 0.0106 eV
  0.2 MV/cm: law 0.662, full 0.670, optimum energy 0.0422 eV
  0.3 MV/cm: law 1.490, full 1.466, optimum energy 0.0950 eV
  0.4 MV/cm: law 2.648, full 2.505, optimum energy 0.1688 eV
  0.5 MV/cm: law 4.138, full 3.729, optimum energy 0.2638 eV
  1.0 MV/cm: law 16.552, full 10.681, optimum energy 1.0550 eV
Full enhancement at 0.3 MV/cm: 4.330
Law too large by factor 2 at: 0.566 MV/cm
Curvature gamma: 17.65 1/eV^2
First correction to ln at 0.3 MV/cm: -0.0643
Finite-difference kernel ln at 0.3 MV/cm: 1.4896
Barrier traversal time (quadrature): 15.49 fs
Neglected effects at 0.3 MV/cm, 300 K:
  exit distance 3.17 nm; film 10 nm
  field/breakdown field (4 MV/cm): 0.075
  charged centre (kappa 4): barrier lowering 0.208 eV = 8.04 kT
  mass 0.1 m_e: ln(enhancement) 2.979
  mass 0.3 m_e: ln(enhancement) 0.993
  two-band dispersion (gap 5.8 eV): ln changes by 0.0150
  final/initial phonon frequency 0.9: tau 14.99 fs, Fc 0.2583 MV/cm
  final/initial phonon frequency 1.1: tau 16.04 fs, Fc 0.2332 MV/cm
  sharp-line/smooth rate at 0.0 MV/cm: 0.4779 to 1.4680
  sharp-line/smooth rate at 0.3 MV/cm: 1.0000 to 1.0000
```
